# Coercive half-width and internal bias from two switching fields: test program

```python
"""Coercive half-width and internal bias from two switching fields.

Result under test: with effective field = applied field + bias,
    half_width = (E_plus - E_minus)/2,  bias = -(E_plus + E_minus)/2.
Fields are in MV/cm, polarization in uC/cm^2, energy density in J/cm^3
(1 MV/cm times 1 uC/cm^2 equals 1 J/cm^3).
Model energy density, with p = P/Ps:
    u = Ps*[A*(p^4/4 - p^2/2) + B*p^3/3 - (E + bias)*p].
The sweep follows a local minimum of u until that minimum disappears.
"""
import numpy as np
from scipy.optimize import fsolve

E_plus, E_minus = 1.4, -0.8
thickness_nm = 10.0
Ps = 20.0
reading_error = 0.05

half_width = (E_plus - E_minus) / 2
loop_shift = (E_plus + E_minus) / 2
bias = -loop_shift

STEP = 0.002
FIELDS = np.linspace(-2.5, 2.5, 2501)


def stable_states(A, B, total_field):
    """Real stationary points of u with positive curvature."""
    roots = np.roots([A, B, -A, -total_field])
    real = roots[np.abs(roots.imag) < 1e-9].real
    return real[3 * A * real**2 + 2 * B * real - A > 0]


def switching_field(A, B, bias_field, fields):
    """Applied field at which the followed polarization changes sign."""
    p = 2.0 * np.sign(fields[0])
    previous_field = fields[0]
    for field in fields:
        states = stable_states(A, B, field + bias_field)
        new_p = states[np.argmin(np.abs(states - p))]
        if new_p * p < 0:
            return (field + previous_field) / 2
        p, previous_field = new_p, field
    raise RuntimeError("no switching in the swept range")


def loop(A, B, bias_field):
    return (switching_field(A, B, bias_field, FIELDS),
            switching_field(A, B, bias_field, FIELDS[::-1]))


# Sweep the symmetric double well with the extracted parameters.
A = half_width * 3 * np.sqrt(3) / 2
sim_plus, sim_minus = loop(A, 0.0, bias)
assert abs(sim_plus - E_plus) < 2 * STEP
assert abs(sim_minus - E_minus) < 2 * STEP

# The opposite sign of the bias must give the mirrored loop.
wrong_plus, wrong_minus = loop(A, 0.0, -bias)
assert abs(wrong_plus + E_minus) < 2 * STEP
assert abs(wrong_minus + E_plus) < 2 * STEP

# Stability of the two states at zero applied field.


def energy(p):
    return Ps * (A * (p**4 / 4 - p**2 / 2) - bias * p)


p_down, p_saddle, p_up = np.sort(np.roots([A, 0.0, -A, -bias]).real)
barrier_up = energy(p_saddle) - energy(p_up)
barrier_down = energy(p_saddle) - energy(p_down)
energy_gap = energy(p_up) - energy(p_down)
gap_estimate = 2 * Ps * abs(bias)
assert energy_gap > 0 and barrier_up < barrier_down
# The estimate is first order in the bias, hence the 2 percent tolerance.
assert abs(energy_gap / gap_estimate - 1) < 0.02

# Propagation of independent reading errors, by sampling.
rng = np.random.default_rng(5)
plus = E_plus + reading_error * rng.standard_normal(200000)
minus = E_minus + reading_error * rng.standard_normal(200000)
sample_width, sample_bias = (plus - minus) / 2, -(plus + minus) / 2
error_rule = reading_error / np.sqrt(2)
correlation = np.corrcoef(sample_width, sample_bias)[0, 1]
assert abs(sample_width.std() / error_rule - 1) < 0.02
assert abs(sample_bias.std() / error_rule - 1) < 0.02
assert abs(correlation) < 0.015

# An asymmetric energy without any bias field can give the same data.


def threshold_mismatch(parameters):
    a, b = parameters
    root = np.sqrt(b**2 + 3 * a**2)
    p_low, p_high = (-b - root) / (3 * a), (-b + root) / (3 * a)
    return [a * (p_low**3 - p_low) + b * p_low**2 - E_plus,
            a * (p_high**3 - p_high) + b * p_high**2 - E_minus]


A_asym, B_asym = fsolve(threshold_mismatch, [A, 0.8])
asym_plus, asym_minus = loop(A_asym, B_asym, 0.0)
apparent_bias = -(asym_plus + asym_minus) / 2
assert abs(asym_plus - E_plus) < 2 * STEP
assert abs(asym_minus - E_minus) < 2 * STEP
assert abs(apparent_bias - bias) < 2 * STEP

volts = 1e8 * thickness_nm * 1e-9  # volts across the film per MV/cm
print(f"Positive switching field: {E_plus:+.2f} MV/cm")
print(f"Negative switching field: {E_minus:+.2f} MV/cm")
print(f"Coercive half-width: {half_width:.2f} MV/cm")
print(f"Loop shift: {loop_shift:+.2f} MV/cm")
print(f"Internal bias: {bias:+.2f} MV/cm")
print(f"Chosen film thickness: {thickness_nm:.0f} nm")
print(f"Half-width as voltage: {half_width * volts:.2f} V")
print(f"Internal bias as voltage: {bias * volts:+.2f} V")
print(f"Chosen Ps: {Ps:.0f} uC/cm^2")
print(f"Double-well coefficient A: {A:.3f} MV/cm")
print(f"Sweep field step: {STEP:.3f} MV/cm")
print(f"Simulated switching up: {sim_plus:+.3f} MV/cm")
print(f"Simulated switching down: {sim_minus:+.3f} MV/cm")
print(f"Reversed bias, switching up: {wrong_plus:+.3f} MV/cm")
print(f"Reversed bias, switching down: {wrong_minus:+.3f} MV/cm")
print(f"Zero-field p, positive state: {p_up:+.4f} (no unit)")
print(f"Zero-field p, barrier top: {p_saddle:+.4f} (no unit)")
print(f"Zero-field p, negative state: {p_down:+.4f} (no unit)")
print(f"Barrier from positive state: {barrier_up:.2f} J/cm^3")
print(f"Barrier from negative state: {barrier_down:.2f} J/cm^3")
print(f"Energy of positive minus negative: {energy_gap:.2f} J/cm^3")
print(f"Estimate 2*Ps*|bias|: {gap_estimate:.2f} J/cm^3")
print(f"Chosen reading error: {reading_error:.3f} MV/cm")
print(f"Error of each result, rule: {error_rule:.4f} MV/cm")
print(f"Sampled error, half-width: {sample_width.std():.4f} MV/cm")
print(f"Sampled error, bias: {sample_bias.std():.4f} MV/cm")
print(f"Sampled error correlation: {correlation:+.4f} (no unit)")
print(f"Bias-free asymmetric energy, A: {A_asym:.3f} MV/cm")
print(f"Bias-free asymmetric energy, B: {B_asym:.3f} MV/cm")
print(f"Bias-free model, switching up: {asym_plus:+.3f} MV/cm")
print(f"Bias-free model, switching down: {asym_minus:+.3f} MV/cm")
print(f"Bias-free model, apparent bias: {apparent_bias:+.3f} MV/cm")
print("verified")
```

Output:

```
Positive switching field: +1.40 MV/cm
Negative switching field: -0.80 MV/cm
Coercive half-width: 1.10 MV/cm
Loop shift: +0.30 MV/cm
Internal bias: -0.30 MV/cm
Chosen film thickness: 10 nm
Half-width as voltage: 1.10 V
Internal bias as voltage: -0.30 V
Chosen Ps: 20 uC/cm^2
Double-well coefficient A: 2.858 MV/cm
Sweep field step: 0.002 MV/cm
Simulated switching up: +1.399 MV/cm
Simulated switching down: -0.799 MV/cm
Reversed bias, switching up: +0.799 MV/cm
Reversed bias, switching down: -1.399 MV/cm
Zero-field p, positive state: +0.9427 (no unit)
Zero-field p, barrier top: +0.1062 (no unit)
Zero-field p, negative state: -1.0488 (no unit)
Barrier from positive state: 8.77 J/cm^3
Barrier from negative state: 20.76 J/cm^3
Energy of positive minus negative: 11.98 J/cm^3
Estimate 2*Ps*|bias|: 12.00 J/cm^3
Chosen reading error: 0.050 MV/cm
Error of each result, rule: 0.0354 MV/cm
Sampled error, half-width: 0.0354 MV/cm
Sampled error, bias: 0.0353 MV/cm
Sampled error correlation: -0.0035 (no unit)
Bias-free asymmetric energy, A: 2.714 MV/cm
Bias-free asymmetric energy, B: 0.879 MV/cm
Bias-free model, switching up: +1.399 MV/cm
Bias-free model, switching down: -0.799 MV/cm
Bias-free model, apparent bias: -0.300 MV/cm
verified
```
